# Ambipolar diffusion of protons with fast degenerate electrons: verification in Python

```python
"""Ambipolar diffusion of protons and degenerate electrons.
Result under test: D_a = D_p * (1 + 2 E_F / (3 k T)).
D_a: Fick diffusivity of the neutral pair; D_p: proton diffusivity;
E_F: Fermi energy above the edge of a 3D parabolic band; k T: thermal energy.
Assumed: ideal protons, fast ideal electrons, neutrality, no net current.
Internal units are nm, eV and V; densities are in nm^-3 (1 nm^-3 = 1e21 cm^-3).
"""
import numpy as np
from scipy import constants as const
from scipy.fft import dst
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

# Model parameters of the example
density_cm = 1e20
mass_ratio = 0.34
permittivity = 10.0
electronic_permittivity = 4.0
temperature = 473.0
proton_diffusivity = 1e-14       # cm2/s
electron_mobility = 10.0         # cm2/(V s)
profile_length = 100.0           # nm
anneal_time = 3600.0             # s
nonparabolicity = 0.5            # 1/eV

density = density_cm * 1e-21
boltzmann = const.k / const.e
kT = boltzmann * temperature
kinetic = const.hbar**2 / (2 * mass_ratio * const.m_e) / const.e * 1e18
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9


def fermi_energy(n):
    return kinetic * (3 * np.pi**2 * n) ** (2 / 3)


def law_factor(n, thermal):
    return 1 + 2 * fermi_energy(n) / (3 * thermal)


# Test: explicit count of plane-wave states in a periodic box
radius = 40.5
box_side = 100.0
m = np.arange(-41, 42)
m_squared = m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2
counted_density = 2 * np.count_nonzero(m_squared <= radius**2) / box_side**3
highest_energy = kinetic * (2 * np.pi * radius / box_side)**2
assert abs(fermi_energy(counted_density) / highest_energy - 1) < 0.005


# Finite-temperature electron gas from its definition
def reduced_density(eta):
    """Density in units where it equals (E_F/kT)^(3/2)."""
    top = np.sqrt(max(eta, 0.0) + 45.0)
    return quad(lambda t: 3 * t**2 * expit(eta - t**2), 0, top,
                epsabs=1e-13, epsrel=1e-11, limit=300)[0]


def thermal_term(reduced_energy):
    """(n/kT) d(mu)/dn at the density whose E_F/kT is reduced_energy."""
    target = reduced_energy**1.5
    eta = brentq(lambda y: reduced_density(y) - target, -25,
                 reduced_energy + 5, xtol=1e-12)
    step = 1e-3
    slope = (reduced_density(eta + step)
             - reduced_density(eta - step)) / (2 * step)
    return target / slope


excess = thermal_term(20.0) / (2 * 20.0 / 3) - 1
assert abs(excess / (np.pi**2 / (12 * 20.0**2)) - 1) < 0.05
assert abs(thermal_term(0.01) - 1) < 0.002

# Test: slow mode of coupled drift, diffusion and Poisson equations.
# Rates are in units of D_p / (proton Debye length)^2.
fermi = fermi_energy(density)
band_term = 2 * fermi / (3 * kT)
wave = 0.005
for mobility_ratio in (3.0, 30.0, 1000.0):
    rates = np.array([
        [-wave**2 - 1, 1],
        [mobility_ratio, -mobility_ratio * (band_term * wave**2 + 1)]])
    slow_rate = np.min(np.abs(np.linalg.eigvals(rates)))
    expected = (1 + band_term) / (1 + 1 / mobility_ratio)
    assert abs(slow_rate / wave**2 / expected - 1) < 5e-4


# Test: nonlinear Poisson equation on a finite proton profile
def flux_deviation(length, donors):
    """Largest flux error of the neutral law, relative to the largest flux."""
    cells = 2000
    h = length / cells
    x = (np.arange(cells) + 0.5) * h
    protons = density * (1 + 0.5 * np.cos(np.pi * x / length))
    source = 4 * np.pi * coulomb / permittivity
    potential = fermi_energy(protons + donors)
    neighbours = np.full(cells, 2.0)
    neighbours[[0, -1]] = 1.0
    for _ in range(25):
        electrons = (potential / kinetic)**1.5 / (3 * np.pi**2)
        jumps = np.diff(potential)
        laplacian = np.zeros(cells)
        laplacian[:-1] += jumps / h**2
        laplacian[1:] -= jumps / h**2
        residual = laplacian - source * (electrons - protons - donors)
        bands = np.zeros((3, cells))
        bands[0, 1:] = 1 / h**2
        bands[2, :-1] = 1 / h**2
        bands[1] = -neighbours / h**2 - source * 1.5 * electrons / potential
        change = solve_banded((1, 1), bands, -residual)
        potential = potential + change
    assert np.max(np.abs(change)) < 1e-10
    face = np.arange(1, cells) * h
    p = density * (1 + 0.5 * np.cos(np.pi * face / length))
    slope = -density * 0.5 * np.pi / length * np.sin(np.pi * face / length)
    flux = -(slope + p * np.diff(potential) / h / kT)
    total = p + donors
    law = -slope * (1 + p / total * 2 * fermi_energy(total) / (3 * kT))
    return np.max(np.abs(flux - law)) / np.max(np.abs(law))


deviation = flux_deviation(profile_length, 0.0)
deviation_double = flux_deviation(2 * profile_length, 0.0)
deviation_donors = flux_deviation(profile_length, density)
assert deviation < 0.01 and deviation_donors < 0.01
assert 3.5 < deviation / deviation_double < 4.5


# Neglected interactions
def screening_length(n):
    return np.sqrt(permittivity / (4 * np.pi * coulomb)
                   * 2 * fermi_energy(n) / (3 * n))


def log_derivative(function, n):
    step = 1e-4
    return (function(n * (1 + step)) - function(n * (1 - step))) / (2 * step)


def nonparabolic_energy(n):
    """Solution E of E (1 + alpha E) = parabolic Fermi energy."""
    root = np.sqrt(1 + 4 * nonparabolicity * fermi_energy(n))
    return (root - 1) / (2 * nonparabolicity)


# Exchange energy at the Fermi surface, integrated over occupied states
exchange_integral = quad(lambda s: s * np.log((1 + s) / (1 - s)), 0, 1)[0]
assert abs(exchange_integral - 1) < 1e-7


def exchange_potential(n, eps):
    wave_number = (3 * np.pi**2 * n)**(1 / 3)
    return -coulomb / eps * wave_number / np.pi * exchange_integral


def cloud_energy_density(n):
    """Protons times half the potential of their own Thomas-Fermi clouds."""
    return -n * coulomb / (2 * permittivity * screening_length(n))


step = 1e-3 * density
curvature = (cloud_energy_density(density + step)
             - 2 * cloud_energy_density(density)
             + cloud_energy_density(density - step)) / step**2
cloud_shift = density * curvature / kT
cloud_energy = cloud_energy_density(density) / density
assert abs(cloud_shift * kT / cloud_energy - 7 / 36) < 1e-4


def inverse_structure_factor(coupling, kappa):
    """Hypernetted-chain 1/S(0) of a Yukawa fluid; length unit: ion radius."""
    count, dr = 2047, 0.02
    r = np.arange(1, count + 1) * dr
    dk = np.pi / ((count + 1) * dr)
    k = np.arange(1, count + 1) * dk
    rho = 3 / (4 * np.pi)
    pair_energy = coupling * np.exp(-kappa * r) / r
    indirect = np.zeros(count)
    for _ in range(3000):
        direct = np.exp(-pair_energy + indirect) - indirect - 1
        direct_k = 2 * np.pi * dr / k * dst(r * direct, type=1)
        indirect_k = rho * direct_k**2 / (1 - rho * direct_k)
        new = dk / (4 * np.pi**2 * r) * dst(k * indirect_k, type=1)
        error = np.max(np.abs(new - indirect))
        indirect = 0.5 * indirect + 0.5 * new
        if error < 1e-9:
            break
    assert error < 1e-9
    direct = np.exp(-pair_energy + indirect) - indirect - 1
    return 1 - rho * 4 * np.pi * dr * np.sum(r**2 * direct)


screen = screening_length(density)
ion_radius = (3 / (4 * np.pi * density))**(1 / 3)
coupling = coulomb / (permittivity * ion_radius * kT)
kappa = ion_radius / screen
weak = inverse_structure_factor(0.01, kappa) - 1
assert abs(weak / (3 * 0.01 / kappa**2) - 1) < 0.01

factor = 1 + band_term
thermal_factor = 1 + thermal_term(fermi / kT)
thermal_shift = thermal_factor - factor
band_shift = log_derivative(nonparabolic_energy, density) / kT - band_term
exchange_shift = log_derivative(
    lambda n: exchange_potential(n, permittivity), density) / kT
exchange_shift_fast = log_derivative(
    lambda n: exchange_potential(n, electronic_permittivity), density) / kT
correlated_factor = inverse_structure_factor(coupling, kappa)
correlation_shift = correlated_factor - factor
shift_sum = (thermal_shift + band_shift + exchange_shift
             + cloud_shift + correlation_shift)

# Worked example
ambipolar = proton_diffusivity * factor
proton_mobility = proton_diffusivity / kT
field = 2 * fermi / 3 / profile_length * 10      # V/nm to MV/cm
diffusion_flux = proton_diffusivity * density_cm / (profile_length * 1e-7)
drift_flux = proton_mobility * density_cm * field * 1e6
assert abs((diffusion_flux + drift_flux) / diffusion_flux / factor - 1) < 1e-10
length_proton = np.sqrt(proton_diffusivity * anneal_time) * 1e7
length_pair = np.sqrt(ambipolar * anneal_time) * 1e7
fermi_wavelength = 2 * np.pi / (3 * np.pi**2 * density)**(1 / 3)
kT_room = boltzmann * 300.0

print(f"Input density: {density_cm:.1e} cm^-3")
print(f"Input mass: {mass_ratio:.2f} electron masses")
print(f"Input static permittivity: {permittivity:.1f} (relative)")
print(f"Input electronic permittivity: {electronic_permittivity:.1f} (relative)")
print(f"Input temperature: {temperature:.0f} K")
print(f"Input proton diffusivity: {proton_diffusivity:.1e} cm2/s")
print(f"Input electron mobility: {electron_mobility:.1f} cm2/(V s)")
print(f"Input profile length n/|dn/dx|: {profile_length:.0f} nm")
print(f"Input anneal time: {anneal_time:.0f} s")
print(f"Input nonparabolicity: {nonparabolicity:.2f} 1/eV")
print(f"Thermal energy: {kT:.5f} eV")
print(f"Fermi energy: {fermi:.4f} eV")
print(f"Fermi energy / thermal energy: {fermi / kT:.3f}")
print(f"Electron term 2EF/(3kT): {band_term:.3f}")
print(f"Enhancement from law: {factor:.3f}")
print(f"Ambipolar diffusivity: {ambipolar:.3e} cm2/s")
print(f"Ambipolar diffusivity: {ambipolar * 1e-4:.3e} m2/s")
print(f"Internal field: {field:.4f} MV/cm")
print(f"Proton diffusion flux: {diffusion_flux:.3e} cm^-2 s^-1")
print(f"Proton drift flux: {drift_flux:.3e} cm^-2 s^-1")
print(f"sqrt(D t), protons alone: {length_proton:.1f} nm")
print(f"sqrt(D t), neutral pair: {length_pair:.1f} nm")
print(f"Enhancement from law at 300 K: {law_factor(density, kT_room):.3f}")
for n_cm in (1e18, 1e19, 1e20):
    n = n_cm * 1e-21
    full = 1 + thermal_term(fermi_energy(n) / kT)
    print(f"n={n_cm:.0e} cm^-3: law {law_factor(n, kT):.3f}, "
          f"Fermi integrals {full:.3f}")
donor_factor = 1 + 0.5 * band_term
print(f"Enhancement, half of n from fixed donors: {donor_factor:.3f}")
print(f"Proton/electron mobility ratio: "
      f"{proton_mobility / electron_mobility:.2e}")
print(f"Fermi wavelength: {fermi_wavelength:.2f} nm")
print(f"Electron screening length: {screen:.3f} nm")
print(f"Flux error of neutrality, 100 nm cosine: {100 * deviation:.4f} %")
print(f"Flux error of neutrality, 200 nm cosine: "
      f"{100 * deviation_double:.4f} %")
print(f"Flux error with fixed donors, 100 nm: {100 * deviation_donors:.4f} %")
print(f"Proton coupling parameter: {coupling:.3f}")
print(f"Ion radius / screening length: {kappa:.3f}")
print(f"Proton cloud energy (Thomas-Fermi): {cloud_energy:.4f} eV")
print(f"Shift of enhancement, finite temperature: {thermal_shift:+.3f}")
print(f"Shift, nonparabolic band: {band_shift:+.3f}")
print(f"Shift, zero-temperature exchange (static permittivity): {exchange_shift:+.3f}")
print(f"Shift, zero-temperature exchange (electronic permittivity): {exchange_shift_fast:+.3f}")
print(f"Shift, proton cloud energy: {cloud_shift:+.3f}")
print(f"Shift, proton correlations (fixed screening): {correlation_shift:+.3f}")
print(f"Sum of shifts (static permittivity): {shift_sum:+.3f}")
print(f"Rough enhancement after shifts: {factor + shift_sum:.2f}")
print("success")
```

Output:

```
Input density: 1.0e+20 cm^-3
Input mass: 0.34 electron masses
Input static permittivity: 10.0 (relative)
Input electronic permittivity: 4.0 (relative)
Input temperature: 473 K
Input proton diffusivity: 1.0e-14 cm2/s
Input electron mobility: 10.0 cm2/(V s)
Input profile length n/|dn/dx|: 100 nm
Input anneal time: 3600 s
Input nonparabolicity: 0.50 1/eV
Thermal energy: 0.04076 eV
Fermi energy: 0.2311 eV
Fermi energy / thermal energy: 5.669
Electron term 2EF/(3kT): 3.779
Enhancement from law: 4.779
Ambipolar diffusivity: 4.779e-14 cm2/s
Ambipolar diffusivity: 4.779e-18 m2/s
Internal field: 0.0154 MV/cm
Proton diffusion flux: 1.000e+11 cm^-2 s^-1
Proton drift flux: 3.779e+11 cm^-2 s^-1
sqrt(D t), protons alone: 60.0 nm
sqrt(D t), neutral pair: 131.2 nm
Enhancement from law at 300 K: 6.959
n=1e+18 cm^-3: law 1.175, Fermi integrals 2.036
n=1e+19 cm^-3: law 1.814, Fermi integrals 2.349
n=1e+20 cm^-3: law 4.779, Fermi integrals 4.894
Enhancement, half of n from fixed donors: 2.890
Proton/electron mobility ratio: 2.45e-14
Fermi wavelength: 4.38 nm
Electron screening length: 0.923 nm
Flux error of neutrality, 100 nm cosine: 0.0639 %
Flux error of neutrality, 200 nm cosine: 0.0160 %
Flux error with fixed donors, 100 nm: 0.0463 %
Proton coupling parameter: 2.643
Ion radius / screening length: 1.449
Proton cloud energy (Thomas-Fermi): -0.0780 eV
Shift of enhancement, finite temperature: +0.115
Shift, nonparabolic band: -0.654
Shift, zero-temperature exchange (static permittivity): -0.538
Shift, zero-temperature exchange (electronic permittivity): -1.346
Shift, proton cloud energy: -0.372
Shift, proton correlations (fixed screening): -0.638
Sum of shifts (static permittivity): -2.087
Rough enhancement after shifts: 2.69
success
```
